Anisotropy compensation and magnetostriction in Terfenol-D: a single-ion crystal-field model

**Why Tb and Dy compensate in anisotropy and add in magnetostriction**

Anyone computing a composition for Tb_xDy_{1−x}Fe₂ (Terfenol-D) must decide which terms to keep. The aim is the x at which the magnetization turns freely between [001] and [111] while the strain λ₁₁₁ stays large. Balancing the rank-4 moments β_J⟨O₄⁰⟩ at saturation gives x = 4/7. Adding thermal disorder at 300 K gives 0.40 in the model below, and adding the energy of the strain itself gives 0.30. Each contribution is isolated here and then weighed. At first order and without rank 6, the compensating x falls as T rises, from 0.52 at T = 0, so a given alloy has zero total anisotropy at no more than one temperature. There the rank-4 crystal-field term is not zero but offsets the strain term, and with rank 6 included a K₂ survives. The program and its output follow the text.

**1. The model**

Each ion stays in its Hund ground multiplet (LS coupling). The Fe sublattice supplies an exchange field B_ex, taken independent of temperature, which aligns J along a unit vector n. The rare-earth site has tetrahedral symmetry. Odd-rank potentials have no matrix elements within the f shell by parity, so the cubic ranks 4 and 6 remain. With ion energies in kelvin,

H = −Δ n·J + β_J A₄ V₄ + γ_J A₆ V₆ + α_J D Σ_{i<j} e_ij (J_iJ_j + J_jJ_i)

V₄ = O₄⁰ + 5 O₄⁴,  V₆ = O₆⁰ − 21 O₆⁴

A₄ and A₆ include the radial moments ⟨r⁴⟩ and ⟨r⁶⟩, and e_ij = 2ε_ij is the engineering shear. With X = J(J+1) and S₄ = J₊⁴ + J₋⁴ the Stevens operators are

O₂⁰ = 3J_z² − X

O₄⁰ = 35J_z⁴ − (30X − 25)J_z² + 3X² − 6X,  O₄⁴ = S₄/2

O₆⁰ = 231J_z⁶ − (315X − 735)J_z⁴ + (105X² − 525X + 294)J_z² − 5X³ + 40X² − 60X

O₆⁴ = [(11J_z² − X − 38)S₄ + S₄(11J_z² − X − 38)]/4

A₄, A₆ and D are taken equal for both ions, the alloy free energy is the x-weighted sum of single-ion terms in one uniform strain, and the Fe anisotropy and the tetragonal coupling (λ₁₀₀) are set to zero. The anisotropy is written F = K₁s + K₂p with s = Σ_{i<j} n_i²n_j² and p = n_x²n_y²n_z².

**2. The signs of α_J, β_J, γ_J**

Above half filling J = L + S, and |J,J⟩ is a single determinant: seven majority-spin electrons fill m = 3…−3, and the rest enter the minority orbitals from m = 3 down. Tb³⁺ (4f⁸) has one, in m = 3, so L = 3, S = 3, J = 6. Dy³⁺ (4f⁹) has two, in m = 3 and 2, so L = 5, S = 5/2, J = 15/2. The full majority shell is spherical because Σ_m |Y₃m|² is constant, so only the minority electrons feel the crystal field.

With c = cos θ, the axial harmonics are f₂ = 3c² − 1, f₄ = 35c⁴ − 30c² + 3 and f₆ = 231c⁶ − 315c⁴ + 105c² − 5. The m = 3 density is ∝ (1 − c²)³ = 1 − 3c² + 3c⁴ − c⁶. Integrating it over 0…1 with weights 1, c², c⁴, c⁶ gives

1 − 1 + 3/5 − 1/7 = 16/35,  1/3 − 3/5 + 3/7 − 1/9 = 16/315

1/5 − 3/7 + 1/3 − 1/11 = 16/1155,  1/7 − 1/3 + 3/11 − 1/13 = 16/3003

so ⟨c²⟩ = 1/9, ⟨c⁴⟩ = 1/33, ⟨c⁶⟩ = 5/429, and

⟨f₂⟩₃ = 1/3 − 1 = −2/3,  ⟨f₄⟩₃ = 35/33 − 10/3 + 3 = 8/11

⟨f₆⟩₃ = 35/13 − 105/11 + 35/3 − 5 = −80/429

The m = 2 density is ∝ c²(1 − c²)² = c² − 2c⁴ + c⁶. The same integrals are 1/3 − 2/5 + 1/7 = 8/105, 1/5 − 2/7 + 1/9 = 8/315, 1/7 − 2/9 + 1/11 = 8/693 and 1/9 − 2/11 + 1/13 = 8/1287, so ⟨c²⟩ = 1/3, ⟨c⁴⟩ = 5/33, ⟨c⁶⟩ = 35/429, and

⟨f₂⟩₂ = 1 − 1 = 0,  ⟨f₄⟩₂ = 175/33 − 7 = −56/33

⟨f₆⟩₂ = 245/13 − 525/11 + 30 = 160/143

This orbital carries the whole argument. The m = 3 density is an equatorial ring, where f₂ is negative and f₄ positive. The m = 2 density peaks on the cone c² = 1/3, where f₂ vanishes and f₄ = −28/9. The extra electron of Dy therefore leaves the quadrupole moment unchanged and adds −7/3 times the m = 3 value at rank 4. The sums q_k over minority electrons are

Tb: q₂ = −2/3, q₄ = 8/11, q₆ = −80/429

Dy: q₂ = −2/3, q₄ = 8/11 − 56/33 = −32/33, q₆ = −80/429 + 480/429 = 400/429

By the Wigner–Eckart theorem, Σ_electrons f_k and O_k⁰, both zero components of rank-k tensors, are proportional within the multiplet, with constants θ_k = α_J, β_J, γ_J. Evaluating both in |J,J⟩ gives θ_k = q_k/O_k⁰(J,J). Setting J_z = J,

O₂⁰(J,J) = J(2J − 1)

O₄⁰(J,J) = 8J⁴ − 24J³ + 22J² − 6J = 2J(2J − 1)(J − 1)(2J − 3)

These are 66 and 5940 for Tb, 105 and 16380 for Dy; substitution in O₆⁰ gives 166320 and 900900. All are positive, so θ_k has the sign of q_k:

Tb: α_J = −1/99, β_J = +2/16335, γ_J = −1/891891

Dy: α_J = −2/315, β_J = −8/135135, γ_J = +4/3864861

The same theorem at rank 1 gives S = (g − 1)J, and |J,J⟩ fixes g − 1 = S/J: 1/2 for Tb, 1/3 for Dy. Exchange acts on the spin, so Δ = 2(g − 1)μ_B B_ex/k_B and Δ_Dy = (2/3)Δ_Tb. The program tests these proportionalities for every M by applying J₋ repeatedly in the full fⁿ determinant space.

Opposite β_J alone does not make a useful pair. Er³⁺ has q₄ = +8/11 but q₂ = +4/15. A saturated Er–Dy alloy cancels rank 4 at Er fraction 4/7, where the mean q₂ is (4/7)(4/15) − (3/7)(2/3) = −2/15, one fifth of the Tb–Dy value for equal D. Ho³⁺ (q₂ = −4/15, q₄ = −8/11) compensates Tb with the right sign of α_J but a smaller quadrupole than Dy.

**3. Crystal-field anisotropy at first order**

For H = H₀ + ηV, differentiating F = −T ln Tr e^(−H/T) gives dF/dη = ⟨V⟩, so at first order δF = Tr(ρ_n V) with ρ_n ∝ exp(y n·J) and y = Δ/T. This state is axially symmetric about n. Let V be the operator equivalent of a rank-k harmonic h_k(r̂), and expand h_k in harmonics about the axis n. Only the axial component, with coefficient c₀, survives the average, so ⟨V⟩ = c₀⟨O_k⁰⟩, where

⟨O_k⁰⟩ = Σ_M O_k⁰(J,M) e^(yM) / Σ_M e^(yM)

The non-axial harmonics vanish on the axis, so h_k(n) = c₀ f_k(1), and

⟨V⟩ = ⟨O_k⁰⟩ h_k(n)/f_k(1),  f₂(1) = 2, f₄(1) = 8, f₆(1) = 16

For V₄, h₄ = 35z⁴ − 30z² + 3 + 5(x⁴ − 6x²y² + y⁴). On the unit sphere 6x²y² = 3(1 − z²)² − 3(x⁴ + y⁴), so the last term is 20(x⁴ + y⁴) − 15 + 30z² − 15z⁴. With x⁴ + y⁴ + z⁴ = 1 − 2s,

h₄ = 20(x⁴ + y⁴ + z⁴) − 12 = 8 − 40s

For V₆ put Z = z² and P = x²y², so that x⁴ − 6x²y² + y⁴ = (1 − Z)² − 8P, s = P + Z(1 − Z) and p = ZP. Then

h₆ = 231Z³ − 315Z² + 105Z − 5 − 21(11Z − 1)[(1 − Z)² − 8P]

and (11Z − 1)(1 − Z)² = 11Z³ − 23Z² + 13Z − 1 cancels the Z³ term, leaving

h₆ = 16 − 168Z(1 − Z) − 168P + 1848ZP = 16 − 168s + 1848p

Dividing by 8 and 16 and multiplying by the ion density N,

K₁ = −N k_B [5 β_J A₄⟨O₄⁰⟩ + (21/2) γ_J A₆⟨O₆⁰⟩],  K₂ = (231/2) N k_B γ_J A₆⟨O₆⁰⟩

Since s = 0, 1/4, 1/3 for [001], [110], [111], K₁ < 0 favours [111]. The choice A₄ > 0 gives TbFe₂ a [111] axis and DyFe₂ a [001] axis, as observed at room temperature. The program tests both angular factors against Tr(ρ_n V) at random n.

With rank 4 alone, K₁(x) = xK_Tb + (1 − x)K_Dy vanishes at

x₀ = K_Dy/(K_Dy − K_Tb)

in which A₄ cancels. At T = 0, θ_k⟨O_k⁰⟩ = q_k, so x₀ = 32/(32 + 24) = 4/7 = 0.571, while the rank-6 terms cancel at 400/(400 + 80) = 5/6. One composition cannot remove both.

**4. Thermal disorder**

At low T only M = J − 1 is populated, with weight e^(−y). The polynomials give O₂⁰(J,J) − O₂⁰(J,J−1) = 6J − 3 and O₄⁰(J,J) − O₄⁰(J,J−1) = 80J³ − 240J² + 220J − 60, which are 3/J and 10/J of the saturated values. The relative loss at rank 4 is thus (10/6)e^(−y_Tb) for Tb and (10/7.5)e^(−2y_Tb/3) for Dy. The Dy loss is larger once e^(y_Tb/3) > 5/4, so x₀ starts downward from 4/7.

At high T, expand e^(yM). A power J_z^j contains ranks up to j, and tensors of different rank have zero trace product, so the first surviving term is y^k Tr(O_k⁰J_z^k)/[k!(2J+1)]. For the trace, put t = M + J = 0…ν−1 with ν = 2J + 1, and define

G(t) = t(t−1)…(t−k+1) · (t−ν)(t−ν−1)…(t−ν−k+1),  π_k(t) = [k!/(2k)!] Σ_j (−1)^(k−j) C(k,j) G(t+j)

The k-th difference of t^(2k) begins with (2k)!/k! · t^k, so π_k has leading coefficient 1. For a polynomial φ, collecting terms by u = t + j, and using that G vanishes at u = 0…k−1 and u = ν…ν+k−1,

Σ_t φ(t)π_k(t) = [k!/(2k)!] Σ_{u=k}^{ν−1} (−1)^k G(u) Σ_j (−1)^j C(k,j) φ(u−j)

The inner sum is the k-th backward difference: zero for degree below k, and k! for φ = M^k. So π_k is orthogonal to lower powers, and O_k⁰ = a_kπ_k with a₄ = 35. Further, (−1)^k G(u) = (k!)² C(u,k) C(ν+k−1−u,k), and the sum of this product of binomials over u is C(ν+k, 2k+1), because it counts the choices of 2k+1 integers from 0…ν+k−1 by their middle member u. Hence

⟨O_k⁰⟩ → a_k y^k (k!)³ (2J+k+1)! / [(2k)! (2k+1)! (2J+1) (2J−k)!]

For k = 4 the coefficient of y⁴ is 22440 for Tb and 125970 for Dy. Then β⟨O₄⁰⟩/y_Tb⁴ is 1.2244×10⁻⁴ × 22440 = 2.748 for Tb and −5.9200×10⁻⁵ × 125970 × 16/81 = −1.473 for Dy, and x₀ → 1.473/4.221 = 0.349. With equal splittings the factor (2/3)⁴ = 16/81 is absent and the limit is 0.731, above 4/7. The net fall of x₀ is therefore due to the smaller g − 1 of Dy; its larger J works the other way. Both limits are tested against explicit sums, as is the monotonic fall of x₀ from 10 to 1000 K. Because the first-order x₀ depends on B_ex/T alone, the high-T limit is really the limit y → 0. At constant B_ex it needs T ≫ Δ; a real B_ex collapses at the Curie point, roughly 600 to 700 K, and so drives the first-order x₀ to 0.349 there (diagonalisation with A₄ = 50 K at 650 K and small y gives about 0.355), where the anisotropy itself vanishes, provided both ions keep a common B_ex.

**5. Magnetostriction and its own anisotropy**

J_iJ_j + J_jJ_i is the equivalent of 2x_ix_j, so the rule of section 3 gives its average as ⟨O₂⁰⟩n_in_j. Adding the cubic shear energy,

F(e) = b Σ_{i<j} e_ij n_in_j + ½c₄₄ Σ_{i<j} e_ij²,  b = N k_B D α_J⟨O₂⁰⟩

Setting ∂F/∂e_ij = 0 gives e_ij = −b n_in_j/c₄₄. The length change along a unit vector u, linear in strain, is u·ε·u = Σ_{i<j} e_ij u_iu_j. For n = u = [111] the sum Σ n_in_ju_iu_j is 3 × 1/9, so

λ₁₁₁ = −b/(3c₄₄),  δl/l = 3λ₁₁₁ Σ_{i<j} n_in_ju_iu_j

Because α_J⟨O₂⁰⟩ < 0 for both ions, D > 0 gives λ₁₁₁ > 0 for both, equal at T = 0 where α_J⟨O₂⁰⟩ = −2/3. In the alloy b is additive, so λ(x) = xλ_Tb + (1 − x)λ_Dy. "Adding" means a same-sign average, which lies between the end members and never exceeds the larger.

Substituting e_ij back gives F = −b²s/c₄₄ + b²s/(2c₄₄) = −b²s/(2c₄₄), and b = −3c₄₄λ₁₁₁ turns this into

ΔK₁ = −wλ₁₁₁²,  w = 9c₄₄/2

This term is negative for any sign of α_J, so no alloying that keeps λ₁₁₁ removes it. It must be offset by extra Dy. A numerical minimisation over the strain tensor tests both results.

**6. The compensating composition**

Define x_c by F[111] = F[001]. With p = 1/27 at [111] this reads K₁/3 + K₂/27 = 0. Writing K = K₁ + K₂/9 for the crystal-field part of each ion and δ = λ_Tb − λ_Dy,

K_Dy + x(K_Tb − K_Dy) − w(λ_Dy + xδ)² = 0

Expanding the square and changing the overall sign,

wδ²x² + Bx − C = 0,  B = K_Dy − K_Tb + 2wλ_Dy δ,  C = K_Dy − wλ_Dy²

The positive root is [−B + √(B² + 4wδ²C)]/(2wδ²). Multiplying above and below by B + √(…) gives

x_c = 2C/[B + √(B² + 4wδ²C)]

For D = 0 and A₆ = 0 it reduces to x₀. If C < 0, the Dy end member already prefers [111], and as long as B > 0, which holds for A₄ > 0 with weak A₆, no compensation exists. For A₆ = 0, dividing by A₄ shows that x_c depends on the couplings only through N D²/(c₄₄A₄).

**7. Worked example**

The round model parameters are B_ex = 200 T, A₄ = 50 K, A₆ = 0, D = 4000 K, c₄₄ = 50 GPa, a = 7.3 Å and T = 300 K. They are set to give the observed easy axes, K₁ of a few MJ/m³ and λ₁₁₁ of roughly 2×10⁻³. Eight ions per cell give N = 8/a³ = 2.0565×10²⁸ m⁻³ and N k_B = 0.2839 MJ/m³ per K. The splittings are 134.34 K and 89.56 K, so y = 0.4478 and 0.2985. The thermal sums give ⟨O₂⁰⟩ = 25.858 and ⟨O₄⁰⟩ = 411.13 for Tb, 31.095 and 566.86 for Dy, hence α⟨O₂⁰⟩ = −0.2612, −0.1974 and β⟨O₄⁰⟩ = 0.05034, −0.03356.

K_Tb = −5 × 50 × 0.05034 × 0.2839 = −3.573 MJ/m³

K_Dy = +5 × 50 × 0.03356 × 0.2839 = +2.382 MJ/m³

x₀ = 2.382/5.955 = 0.400

λ_Tb = 0.2839×10⁶ × 4000 × 0.2612/(1.5×10¹¹) = 1.978×10⁻³,  λ_Dy = 1.495×10⁻³

With w = 2.25×10¹¹ Pa and δ = 0.483×10⁻³, in MJ/m³: wδ² = 0.0524, C = 2.382 − 0.503 = 1.879, B = 5.955 + 0.325 = 6.280. Then

x_c = 3.758/(6.280 + √(39.43 + 0.39)) = 3.758/12.59 = 0.2985

Here λ₁₁₁ = 1.64×10⁻³, which is 83 % of λ_Tb, and the crystal-field excess 0.7015 × 2.382 − 0.2985 × 3.573 = 0.604 MJ/m³ balances the strain term −0.604 MJ/m³. The 83 % is a model value. With equal D and a common B_ex the first-order ratio λ_Dy/λ_Tb, here 0.76, falls only to 0.65 as y → 0, whereas the room-temperature ratio reported for the compounds is roughly one half. The result also depends on B_ex: 150 T gives x_c = 0.27 and 250 T gives 0.32.

**8. The contributions weighed**

Thermal disorder moves x by −0.17, from 0.571 to 0.400. At first order, and with A₄ equal for both ions, this shift depends on B_ex/T and on no crystal-field strength.

The strain term moves x by a further −0.10. This shift depends strongly on parameters: D = 3000 K gives x_c = 0.34 and A₄ = 100 K gives 0.35, while D = 5000 K gives 0.25 and A₄ = 25 K gives 0.21. The closeness of 0.30 to the practical composition, roughly 0.3, is therefore a consequence of the sizes chosen and not a prediction. The gap x₀ − x_c grows from 0.06 at 100 K to 0.11 at 350 K because ⟨O₂⁰⟩² decays more slowly than ⟨O₄⁰⟩: the initial relative losses go as 6/J and 10/J, and at 300 K the reduced Tb values are 0.3918² = 0.154 and 0.069.

Temperature enters through both. x_c is 0.345, 0.318, 0.299 and 0.284 at 200, 250, 300 and 350 K, so an alloy compensated at 300 K has x < x_c on cooling and turns to [001].

A Dy rank-4 radial moment 10 % below that of Tb lowers x_c by 0.03, to 0.271.

For A₆ of a few kelvin, rank 6 moves x_c little at 300 K, where its reduced averages are 0.0075 and 0.0023. With A₆ = −5 K, K₁ = 0 falls at x = 0.301 and the crossing at 0.298, where K₂ = −0.18 MJ/m³ survives. There K₁ = −K₂/9 > 0, so at first order [110] lies K₁/4 = 0.005 MJ/m³ higher and the axis passes directly from [001] to [111]. Diagonalisation at the exact crossing gives the same margin, 0.005 MJ/m³, and a barrier of about 0.001 MJ/m³ on the path from [001] to [111]. For K₂ > 0 the same algebra makes [110] the lowest of the three directions at the crossing.

Higher orders come from diagonalising H with self-consistent strain. Under A → sA and D → √s D every first-order energy scales as s, so x_c is unchanged and the corrections to it start at order s. The test extrapolates from s = 0.02 and 0.01 and recovers the formula within 10⁻⁴ in x, with and without A₆. At full strength x₀ = 0.411 and x_c = 0.311, so the first-order x_c is 4 % low relative to the exact one. With the strain included, the net change sits at the Dy end: F[111] − F[001] is 0.662 MJ/m³ against (2.382 − 0.503)/3 = 0.626, while Tb gives −1.488 against −1.484. The Tb agreement is a cancellation between crystal-field and strain-dependent corrections: at D = 0 the change is +0.027 MJ/m³ for Tb and +0.019 for Dy, and the two ions contribute about equally to the shift of x₀. λ₁₁₁ rises to 2.09×10⁻³ for Tb and falls to 1.43×10⁻³ for Dy; two effects are mixed in these numbers. The relaxed strain acts back on the ion and raises λ₁₁₁ slightly for both; the opposite signs are attributed, as a conjecture, to the crystal field sharpening the alignment along an easy axis and blurring it along a hard one.

One exact result departs from first order and one stays close to it. With A₆ = −5 K the exact x_c rises from 0.311 to 0.316, whereas first order lowers it by less than 0.001, so the first-order formula misses the sign of this small shift; an A₄A₆ cross term is the conjectured cause. For A₆ = 0, first order gives F[110] − F[001] = K₁/4 = 0 at x_c. Higher orders could leave a residue, but the exact value at the exact x_c is only 0.0001 MJ/m³. This value refers to [110] at 300 K only. Equal energies along [001], [110] and [111] do not make the exact energy isotropic, since higher orders add invariants beyond s, and on the path from [001] to [111] directions about 30° from [001] lie roughly 0.001 MJ/m³ below both axes, so for A₆ = 0 the exact easy direction at x_c is tilted. Nothing follows for lower temperatures.

First order requires crystal-field energies small against Δ or T. At T = 0 the Dy energy difference between [111] and [001] is (5/3) × 50 × 32/33 = 81 K, comparable to Δ_Dy, so 4/7 and the low-temperature rows are first-order values only; the exact comparison was made at 300 K alone. The model also omits local strain around each ion, Fe anisotropy, λ₁₀₀ and multiplet mixing, and the sensitivities above already spread x_c from about 0.2 to 0.35, so not even its first figure is fixed as a statement about the material.

Values computed for the example and the checks

```
<f2> for m=3,2,1,0: ['-2/3', '0', '2/5', '8/15']
<f4> for m=3,2,1,0: ['8/11', '-56/33', '8/33', '16/11']
<f6> for m=3,2,1,0: ['-80/429', '160/143', '-400/143', '1600/429']
Tb3+: J=6, g-1=1/2, O20,O40,O60(J,J)=[66, 5940, 166320]
   q2,q4,q6 = -2/3, 8/11, -80/429
   alpha,beta,gamma = -1/99, 2/16335, -1/891891 = -1.0101e-02, 1.2244e-04, -1.1212e-06
Dy3+: J=15/2, g-1=1/3, O20,O40,O60(J,J)=[105, 16380, 900900]
   q2,q4,q6 = -2/3, -32/33, 400/429
   alpha,beta,gamma = -2/315, -8/135135, 4/3864861 = -6.3492e-03, -5.9200e-05, 1.0350e-06
Ho3+: J=8, g-1=1/4, O20,O40,O60(J,J)=[120, 21840, 1441440]
   q2,q4,q6 = -4/15, -8/11, -800/429
   alpha,beta,gamma = -1/450, -1/30030, -5/3864861 = -2.2222e-03, -3.3300e-05, -1.2937e-06
Er3+: J=15/2, g-1=1/5, O20,O40,O60(J,J)=[105, 16380, 900900]
   q2,q4,q6 = 4/15, 8/11, 800/429
   alpha,beta,gamma = 4/1575, 2/45045, 8/3864861 = 2.5397e-03, 4.4400e-05, 2.0699e-06
inputs: Bex=200 T, A4<r4>=50 K, D=4000 K, c44=50 GPa, a=7.3 A, T=300 K
N = 2.0565e+28 m^-3, N kB = 0.2839 MJ/m^3 per K
Tb: Delta = 134.34 K, y = 0.4478, <O20>,<O40>,<O60> = 25.858, 411.13, 1242.9
   reduced by O_k0(J,J): 0.3918, 0.0692, 0.0075
   alpha<O20> = -0.2612, beta<O40> = 0.05034, gamma<O60> = -0.00139
Dy: Delta = 89.56 K, y = 0.2985, <O20>,<O40>,<O60> = 31.095, 566.86, 2092.7
   reduced by O_k0(J,J): 0.2961, 0.0346, 0.0023
   alpha<O20> = -0.1974, beta<O40> = -0.03356, gamma<O60> = 0.00217
crystal-field K1: Tb -3.573, Dy 2.382 MJ/m^3
lambda111 at 300 K: Tb 1.9776e-03, Dy 1.4948e-03; at T=0 both 5.0476e-03
-(9/2)c44 lambda^2: Tb -0.880, Dy -0.503 MJ/m^3
quadratic: w dl^2 = 0.0524, B = 6.2797, C = 1.8792 MJ/m^3
x0(T=0): rank 4 4/7 = 0.5714, rank 6 5/6 = 0.8333
high-T <O40>/y^4: Tb 22440.0, Dy 125970.0; splitting ratio^4 = 16/81
x0(high T) = 0.3490; with equal splittings 0.7308
T = 100 K: x0 = 0.4888, x_c with strain = 0.4256
T = 200 K: x0 = 0.4311, x_c with strain = 0.3446
T = 250 K: x0 = 0.4132, x_c with strain = 0.3182
T = 300 K: x0 = 0.4000, x_c with strain = 0.2985
T = 350 K: x0 = 0.3901, x_c with strain = 0.2839
at x_c = 0.2985: lambda111 = 1.6389e-03, strain term = -0.604 MJ/m^3
Dy/Tb rank-4 radial ratio 0.9: x0 = 0.3750, x_c = 0.2710
D = 3000 K: x_c = 0.3415; A4<r4> = 100 K: x_c = 0.3478
A6<r6> = -5 K: K1 Tb -3.594, Dy 2.414; K2 Tb 0.229, Dy -0.355 MJ/m^3
   x(K1=0) = 0.3011, x_c = 0.2979, K2(x_c) = -0.181 MJ/m^3
exact: x0 = 0.4111, x_c = 0.3111, with A6 variant 0.3161
exact lambda111: Tb 2.0942e-03, Dy 1.4280e-03, alloy 1.6350e-03
exact F111-F001: Tb -1.488, Dy 0.662 MJ/m^3
exact residue F110-F001 at x_c: 0.0001 MJ/m^3
```
